# Electron-only electrostatics of an undoped cylindrical gate-all-around wire: verification in Python

```python
# Result under test: in an undoped cylindrical wire holding only Boltzmann
# electrons, psi(r) = V + phi*ln(8B/delta) - 2*phi*ln(1-B*r^2).
# phi = kT/q, delta = q*n_i/(eps_s*phi), beta = B*R^2, R = wire radius.
# U = gate voltage minus flat-band offset minus V; the example has V = 0.
# SI units inside; energies of the band and subbands are in eV.
import numpy as np
import sympy as sp
from scipy.constants import e, k, hbar, m_e, epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.linalg import solve_banded, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import jv, jn_zeros, zeta

T = 300.0
R, t_ox = 10e-9, 2e-9
eps_s, eps_ox = 11.7 * epsilon_0, 3.9 * epsilon_0
n_i = 1e16
m_t, m_l = 0.19 * m_e, 0.916 * m_e
phi = k * T / e
C_ox = eps_ox / (R * np.log(1 + t_ox / R))
N_c = 12 * ((m_l * m_t**2)**(1 / 3) * k * T / (2 * np.pi * hbar**2))**1.5
band_offset = phi * np.log(N_c / n_i)
Q_unit = 4 * eps_s * phi / R
n_ceiling = 8 * eps_s * phi / (e * R**2)


def gate_drive(logit, temp=T, ni=n_i):
    """Gate drive from the derived formula; logit = ln(beta/(1-beta))."""
    vt = k * temp / e
    delta = e * ni / (eps_s * vt)
    log_beta = -np.log1p(np.exp(-logit))
    log_rest = -np.log1p(np.exp(logit))
    return vt * (np.log(8 / (delta * R**2)) + log_beta - 2 * log_rest
                 + 4 * eps_s / (R * C_ox) * np.exp(logit))


def solve_logit(U, temp=T, ni=n_i):
    return brentq(lambda x: gate_drive(x, temp, ni) - U, -60, 10, xtol=1e-12)


def cells(r):
    mid = (r[1:] + r[:-1]) / 2
    edges = np.concatenate(([0.0], mid, [r[-1]]))
    return mid, np.diff(edges**2) / 2, r[1] - r[0]


def stiffness(r):
    mid, vol, h = cells(r)
    g = eps_s * mid / h
    diag = np.zeros(len(r))
    diag[:-1] += g
    diag[1:] += g
    diag[-1] += R * C_ox
    return diag, g, vol


def solve_poisson(r, U, density, start):
    """Finite-volume Newton solution with the oxide and gate attached."""
    diag, g, vol = stiffness(r)
    psi = start.copy()
    for _ in range(200):
        n, dn = density(psi)
        res = -diag * psi - e * n * vol
        res[:-1] += g * psi[1:]
        res[1:] += g * psi[:-1]
        res[-1] += R * C_ox * U
        ab = np.zeros((3, len(r)))
        ab[0, 1:] = -g
        ab[1] = diag + e * dn * vol
        ab[2, :-1] = -g
        step = solve_banded((1, 1), ab, res)
        psi += np.clip(step, -0.1, 0.1)
        if np.max(abs(step)) < 1e-8:
            n = density(psi)[0]
            return psi, e * np.sum(n * vol) / R
    raise AssertionError("Poisson iteration did not converge")


def boltzmann(psi):
    n = n_i * np.exp(psi / phi)
    return n, n / phi


# Fermi-Dirac integrals, normalised to exp(eta) in the dilute limit
eta_grid = np.linspace(-40, 25, 1301)
y = np.arange(0, 9, 0.04)
wy = np.full(len(y), 0.04)
wy[0] = 0.02
occupation = 1 / (1 + np.exp(y[None, :]**2 - eta_grid[:, None]))
log_F_half = CubicSpline(eta_grid, np.log(
    4 / np.sqrt(np.pi) * occupation @ (wy * y**2)))
log_F_mhalf = CubicSpline(eta_grid, np.log(
    2 / np.sqrt(np.pi) * occupation @ wy))


def fermi(table, eta):
    eta = np.clip(eta, -40, 25)
    value = np.exp(table(eta))
    return value, value * table(eta, 1)


def degenerate(psi):
    value, slope = fermi(log_F_half, (psi - band_offset) / phi)
    return N_c * value, N_c * slope / phi


assert abs(fermi(log_F_half, 0.0)[0] - (1 - 2**-0.5) * zeta(1.5)) < 1e-6
assert abs(fermi(log_F_half, 1.0)[1] - fermi(log_F_mhalf, 1.0)[0]) < 1e-5

# valley count, transverse mass, axial mass for a [001] silicon wire
valleys = [(2, m_t, m_l), (4, np.sqrt(m_t * m_l), m_t)]


def subbands(r, psi, m_max, levels):
    """Hard-wall subbands: energy, line density of states, probability."""
    mid, vol, h = cells(r)
    left = np.concatenate(([0.0], mid[:-1]))
    energies, weights, probs = [], [], []
    for count, m_trans, m_axial in valleys:
        c = hbar**2 / (2 * m_trans * e)
        diag = c * (mid + left) / (h * vol[:-1]) + band_offset - psi[:-1]
        off = -c * mid[:-1] / (h * np.sqrt(vol[:-2] * vol[1:-1]))
        for m in range(m_max + 1):
            first = 0 if m == 0 else 1
            d = diag[first:].copy()
            if m:
                d += c * m**2 / r[1:-1]**2
            E, g = eigh_tridiagonal(d, off[first:], select='i',
                                    select_range=(0, levels - 1))
            prob = np.zeros((levels, len(r)))
            prob[:, first:-1] = (g**2).T / (2 * np.pi * vol[first:-1])
            line = 2 * count * (2 if m else 1) * np.sqrt(
                m_axial * k * T / (2 * np.pi * hbar**2))
            energies.append(E)
            weights.append(np.full(levels, line))
            probs.append(prob)
    return np.concatenate(energies), np.concatenate(weights), np.vstack(probs)


def quantum_charge(r, U, psi):
    for _ in range(40):
        E, weight, prob = subbands(r, psi, 24, 10)
        keep = E < E.min() + 25 * phi
        E, weight, prob = E[keep], weight[keep], prob[keep]
        old = psi.copy()

        def density(p):
            eta = (-E[:, None] + (p - old)[None, :]) / phi
            value, slope = fermi(log_F_mhalf, eta)
            wp = weight[:, None] * prob
            return np.sum(wp * value, 0), np.sum(wp * slope, 0) / phi

        psi, charge = solve_poisson(r, U, density, old)
        if np.max(abs(psi - old)) < 1e-5:
            return charge
    raise AssertionError("Schrodinger-Poisson iteration did not converge")


# Symbolic substitution into Poisson's equation
rs, Bs, ds = sp.symbols('r B delta', positive=True)
us = sp.log(8 * Bs / ds) - 2 * sp.log(1 - Bs * rs**2)
assert sp.simplify(sp.diff(rs * sp.diff(us, rs), rs) / rs
                   - ds * 8 * Bs / (ds * (1 - Bs * rs**2)**2)) == 0

# Outward integration from the axis, radius in units of R
source = 6.4
x0 = 1e-4
sol = solve_ivp(lambda x, f: [f[1], source * np.exp(f[0]) - f[1] / x],
                (x0, 1), [source * x0**2 / 4, source * x0 / 2],
                method='DOP853', rtol=1e-11, atol=1e-13)
assert abs(sol.y[0, -1] + 2 * np.log(1 - source / 8)) < 1e-6

# Inward integration in ln r: only the regular slope leaves no line charge
w_surface = np.log(8 * 0.8 / 0.2**2)
axis_slopes = []
for p_surface in (18.0, 18.18):
    s = solve_ivp(lambda x, f: [f[1], np.exp(f[0])], (0, -9),
                  [w_surface, p_surface], method='DOP853',
                  rtol=1e-11, atol=1e-12)
    axis_slopes.append(s.y[1, -1] - 2)
assert abs(axis_slopes[0]) < 1e-5
assert axis_slopes[1] > 0.5

# Full gate problem: finite volumes against the formula
fine = np.linspace(0, R, 1001)
for U in (0.4, 0.6, 0.8, 2.0):
    x = solve_logit(U)
    beta = 1 / (1 + np.exp(-x))
    psi_formula = (phi * np.log(n_ceiling * beta / n_i)
                   - 2 * phi * np.log(1 - beta * (fine / R)**2))
    psi_num, Q_num = solve_poisson(fine, U, boltzmann,
                                  np.full(len(fine), min(U, 0.8)))
    assert np.max(abs(psi_num - psi_formula)) < 5e-5
    assert abs(Q_num / (Q_unit * np.exp(x)) - 1) < 5e-4

# Dilute limit: uniform density and thermal swing
Qa = solve_poisson(fine, 0.20, boltzmann, np.full(len(fine), 0.20))[1]
Qb = solve_poisson(fine, 0.22, boltzmann, np.full(len(fine), 0.22))[1]
swing = 0.02 / np.log10(Qb / Qa)
assert abs(Qa / (e * n_i * np.exp(0.20 / phi) * R / 2) - 1) < 1e-3
assert abs(swing / (phi * np.log(10)) - 1) < 1e-3

# Subband solver: Bessel levels, then the wide-wire density of states
coarse = np.linspace(0, R, 201)
E_flat = subbands(coarse, np.full(201, band_offset), 1, 3)[0]
c_t = hbar**2 / (2 * m_t * e)
for m in (0, 1):
    assert abs(E_flat[3 * m] / (c_t * jn_zeros(m, 1)[0]**2 / R**2) - 1) < 2e-3
R_wide = 40e-9
E_w, weight_w, _ = subbands(np.linspace(0, R_wide, 401),
                            np.full(401, 0.2), 80, 25)
ratio = np.sum(weight_w * np.exp(-E_w / phi)) / (
    np.pi * R_wide**2 * N_c * np.exp((0.2 - band_offset) / phi))
expected = sum(count / 6 * (1 - np.sqrt(
    np.pi * hbar**2 / (2 * mt * k * T)) / R_wide) for count, mt, _ in valleys)
assert abs(ratio / expected - 1) < 0.015

# Residual acceptors alone: shift and bow of the potential
N_A = 1e21
dop_shift = e * N_A * R / (2 * C_ox)
dop_bow = e * N_A * R**2 / (4 * eps_s)
psi_dop, _ = solve_poisson(fine, 0.0, lambda p: (np.full(len(p), N_A),
                           np.zeros(len(p))), np.zeros(len(fine)))
assert abs(-psi_dop[-1] / dop_shift - 1) < 1e-3
assert abs((psi_dop[-1] - psi_dop[0]) / dop_bow - 1) < 1e-3

# Slowest axial decay of a source or drain disturbance at low drive,
# with the electron charge neglected
diag, g, vol = stiffness(fine)
k2 = eigh_tridiagonal(diag / (eps_s * vol),
                      -g / (eps_s * np.sqrt(vol[:-1] * vol[1:])),
                      eigvals_only=True, select='i', select_range=(0, 0))[0]
decay = 1 / np.sqrt(k2)
z = R / decay
assert abs(z * jv(1, z) / jv(0, z) / (C_ox * R / eps_s) - 1) < 2e-3

print(f"radius {R*1e9:.1f} nm, oxide {t_ox*1e9:.1f} nm, T {T:.0f} K")
print(f"relative permittivity: Si {eps_s/epsilon_0:.1f}, "
      f"SiO2 {eps_ox/epsilon_0:.1f}")
print(f"intrinsic density {n_i*1e-6:.2e} cm^-3, "
      f"thermal voltage {phi*1e3:.3f} mV")
print(f"delta*R^2 = {e*n_i*R**2/(eps_s*phi):.4e} (no unit)")
print(f"oxide capacitance {C_ox*100:.4f} uF/cm2")
print(f"charge unit 4*eps_s*phi/R = {Q_unit*100:.5f} uC/cm2")
print(f"gate coefficient 4*eps_s/(R*C_ox) = {4*eps_s/(R*C_ox):.4f} (no unit)")
print(f"Boltzmann axis density ceiling {n_ceiling*1e-6:.4e} cm^-3")
print(f"dilute charge swing {swing*1e3:.2f} mV/decade")
print(f"regularity test, r*u' near axis: regular {axis_slopes[0]:.1e}, "
      f"surface slope p raised 1%: {axis_slopes[1]:.3f} (no unit)")
print(f"conduction-band density of states {N_c*1e-6:.3e} cm^-3")
for U in (0.4, 0.6, 0.8):
    x = solve_logit(U)
    beta = 1 / (1 + np.exp(-x))
    Q = Q_unit * np.exp(x)
    n0 = n_ceiling * beta
    ns = n0 / (1 - beta)**2
    psi0, psis = phi * np.log(n0 / n_i), phi * np.log(ns / n_i)
    start = np.full(len(coarse), U)
    psi_fd, Q_fd = solve_poisson(coarse, U, degenerate, start)
    Q_qm = quantum_charge(coarse, U, psi_fd)
    shift_fd = U - gate_drive(np.log(Q_fd / Q_unit))
    shift_qm = U - gate_drive(np.log(Q_qm / Q_unit))
    print(f"U {U:.1f} V: beta {beta:.6f}, psi axis {psi0:.5f} V, "
          f"surface {psis:.5f} V")
    print(f"  density axis {n0*1e-6:.4e}, surface {ns*1e-6:.4e} cm^-3")
    print(f"  charge {Q*100:.5g} uC/cm2, "
          f"electrons per length {2*np.pi*R*Q/e*1e-9:.4g} nm^-1")
    print(f"  surface field Si {Q/eps_s/1e8:.4g}, "
          f"oxide {Q/eps_ox/1e8:.4g} MV/cm")
    print(f"  Fermi-Dirac charge {Q_fd*100:.4g} uC/cm2, "
          f"extra gate drive {shift_fd*1e3:.2f} mV")
    print(f"  quantum charge {Q_qm*100:.4g} uC/cm2, "
          f"extra gate drive {shift_qm*1e3:.1f} mV")
    if U == 0.4:
        hole_ratio = np.exp(-2 * psi0 / phi)
        Q_cold = Q
print("profile at U 0.8 V:")
for f in (0.5, 0.8, 0.9, 1.0):
    rise = -2 * phi * np.log(1 - beta * f**2)
    print(f"  r {f*R*1e9:.1f} nm: psi-psi(0) {rise*1e3:.2f} mV, "
          f"n {n0*np.exp(rise/phi)*1e-6:.3e} cm^-3")
print(f"hole/electron ratio on axis at U 0.4 V: {hole_ratio:.1e}")
print(f"acceptors {N_A*1e-6:.0e} cm^-3: gate shift {dop_shift*1e3:.4f} mV, "
      f"bow {dop_bow*1e3:.4f} mV")
N_it = 1e15
print(f"interface charge {N_it*1e-4:.0e} q/cm2: "
      f"gate shift {e*N_it/C_ox*1e3:.2f} mV")
barrier, m_ox = 3.1, 0.4 * m_e
field = Q / eps_ox
action = quad(lambda r: np.sqrt(2 * m_ox * e * (
    barrier - field * R * np.log(r / R))) / hbar * 1e-9,
    R, R + t_ox, epsabs=0)[0] * 1e9
print(f"tunnel barrier {barrier:.1f} eV, oxide mass {m_ox/m_e:.1f} m_e")
print(f"tunnelling probability at U 0.8 V: {np.exp(-2*action):.1e}")
print(f"axial decay length, electron charge neglected: {decay*1e9:.2f} nm")
T_hot, gap = 360.0, 1.12
ni_hot = n_i * (T_hot / T)**1.5 * np.exp(
    -gap * e / (2 * k) * (1 / T_hot - 1 / T))
Q_hot = 4 * eps_s * k * T_hot / (e * R) * np.exp(
    solve_logit(0.4, T_hot, ni_hot))
print(f"at {T_hot:.0f} K, fixed gap {gap:.2f} eV: "
      f"n_i {ni_hot*1e-6:.2e} cm^-3")
print(f"  charge at U 0.4 V {Q_hot*100:.4g} uC/cm2, "
      f"ratio to 300 K {Q_hot/Q_cold:.2f}")
print("tests ok")
```

Running it gives:

```
radius 10.0 nm, oxide 2.0 nm, T 300 K
relative permittivity: Si 11.7, SiO2 3.9
intrinsic density 1.00e+10 cm^-3, thermal voltage 25.852 mV
delta*R^2 = 5.9825e-08 (no unit)
oxide capacitance 1.8940 uF/cm2
charge unit 4*eps_s*phi/R = 0.10712 uC/cm2
gate coefficient 4*eps_s/(R*C_ox) = 2.1879 (no unit)
Boltzmann axis density ceiling 1.3372e+18 cm^-3
dilute charge swing 59.53 mV/decade
regularity test, r*u' near axis: regular 4.9e-08, surface slope p raised 1%: 1.242 (no unit)
conduction-band density of states 2.738e+19 cm^-3
U 0.4 V: beta 0.033900, psi axis 0.39623 V, surface 0.39802 V
  density axis 4.5332e+16, surface 4.8569e+16 cm^-3
  charge 0.0037589 uC/cm2, electrons per length 0.01474 nm^-1
  surface field Si 0.003629, oxide 0.01089 MV/cm
  Fermi-Dirac charge 0.003757 uC/cm2, extra gate drive 0.02 mV
  quantum charge 0.002481 uC/cm2, extra gate drive 11.7 mV
U 0.6 V: beta 0.594747, psi axis 0.47029 V, surface 0.51699 V
  density axis 7.9532e+17, surface 4.8427e+18 cm^-3
  charge 0.15722 uC/cm2, electrons per length 0.6165 nm^-1
  surface field Si 0.1518, oxide 0.4553 MV/cm
  Fermi-Dirac charge 0.156 uC/cm2, extra gate drive 0.96 mV
  quantum charge 0.1184 uC/cm2, extra gate drive 31.9 mV
U 0.8 V: beta 0.807145, psi axis 0.47819 V, surface 0.56328 V
  density axis 1.0793e+18, surface 2.9020e+19 cm^-3
  charge 0.44834 uC/cm2, electrons per length 1.758 nm^-1
  surface field Si 0.4328, oxide 1.298 MV/cm
  Fermi-Dirac charge 0.4409 uC/cm2, extra gate drive 4.70 mV
  quantum charge 0.3451 uC/cm2, extra gate drive 66.6 mV
profile at U 0.8 V:
  r 5.0 nm: psi-psi(0) 11.65 mV, n 1.694e+18 cm^-3
  r 8.0 nm: psi-psi(0) 37.58 mV, n 4.618e+18 cm^-3
  r 9.0 nm: psi-psi(0) 54.84 mV, n 9.005e+18 cm^-3
  r 10.0 nm: psi-psi(0) 85.10 mV, n 2.902e+19 cm^-3
hole/electron ratio on axis at U 0.4 V: 4.9e-14
acceptors 1e+15 cm^-3: gate shift 0.0423 mV, bow 0.0387 mV
interface charge 1e+11 q/cm2: gate shift 8.46 mV
tunnel barrier 3.1 eV, oxide mass 0.4 m_e
tunnelling probability at U 0.8 V: 1.9e-10
axial decay length, electron charge neglected: 6.43 nm
at 360 K, fixed gap 1.12 eV: n_i 4.86e+11 cm^-3
  charge at U 0.4 V 0.01165 uC/cm2, ratio to 300 K 3.10
tests ok
```
